# Lieb–Liniger ground-state energy: Bethe equations, integral equation and two limits: a numerical check

```python
"""
Lieb-Liniger gas: H = -sum d^2/dx_j^2 + 2c sum_{i<j} delta(x_i-x_j), hbar = 2m = 1.
Result under test: the ground state on a ring of length L obeys
    k_j L + 2 sum_l arctan((k_j-k_l)/c) = 2 pi I_j,   E = sum k_j^2,
and for many particles E/N = n^2 e(gamma), n = N/L, gamma = c/n, where
    g(x) - (1/pi) int_{-1}^{1} lam g(y)/(lam^2+(x-y)^2) dy = 1/(2 pi),
    G = int g,  M = int x^2 g,  gamma = lam/G,  e = M/G^3.
Limits: e -> (pi^2/3)(1-4/gamma) for large gamma,
        e -> gamma - 4 gamma^(3/2)/(3 pi) for small gamma.
lam is c divided by the largest quasimomentum Q.
"""
from itertools import permutations
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq

pi = np.pi


def bethe_roots(quantum_numbers, c, length):
    """Damped Newton solution of the logarithmic Bethe equations."""
    numbers = np.array(quantum_numbers, dtype=float)
    count = len(numbers)
    k = 2 * pi * numbers / (length + 2 * count / c)

    def residual(q):
        diff = q[:, None] - q[None, :]
        return q * length + 2 * np.arctan(diff / c).sum(axis=1) - 2 * pi * numbers

    for _ in range(100):
        res = residual(k)
        if np.max(np.abs(res)) < 1e-11 * count:
            break
        diff = k[:, None] - k[None, :]
        kernel = 2 * c / (c**2 + diff**2)
        jacobian = np.diag(length + kernel.sum(axis=1)) - kernel
        step = np.linalg.solve(jacobian, res)
        scale = 1.0
        while (np.linalg.norm(residual(k - scale * step)) > np.linalg.norm(res)
               and scale > 1e-6):
            scale /= 2
        k = k - scale * step
    assert np.max(np.abs(residual(k))) < 1e-9 * count
    return k


# ---------- three bosons: wave function and energies ----------
c, length = 2.0, 3.0
k3 = bethe_roots([-1, 0, 1], c, length)
k3_excited = bethe_roots([-2, 0, 2], c, length)
E3, E3_excited = np.sum(k3**2), np.sum(k3_excited**2)


def psi(x):
    """Bethe wave function in the sector x1 < x2 < x3."""
    total = 0j
    for perm in permutations(range(3)):
        q = k3[list(perm)]
        amplitude = np.linalg.det(np.eye(3)[list(perm)])
        for j in range(3):
            for l in range(j + 1, 3):
                amplitude = amplitude * (q[l] - q[j] - 1j * c)
        total += amplitude * np.exp(1j * np.dot(q, x))
    return total


def slope(x, index, h=1e-5):
    shift = np.zeros(3)
    shift[index] = h
    return (psi(np.array(x) + shift) - psi(np.array(x) - shift)) / (2 * h)


contact_errors = []
for point, left in (([0.7, 0.7, 2.1], 0), ([0.4, 1.9, 1.9], 1)):
    jump = slope(point, left + 1) - slope(point, left)
    contact_errors.append(abs(jump / psi(point) - c))
assert max(contact_errors) < 1e-6
start, end = [0.0, 0.8, 1.7], [0.8, 1.7, length]
period_error = abs(psi(start) / psi(end) - 1)
slope_error = abs(slope(start, 0) - slope(end, 2)) / abs(psi(start))
assert period_error < 1e-8 and slope_error < 1e-6


def plane_wave_levels(cutoff):
    """Two lowest zero-momentum levels of three bosons, |integer momentum| <= cutoff."""
    states = [(a, b, -a - b) for a in range(-cutoff, cutoff + 1)
              for b in range(a, cutoff + 1) if b <= -a - b <= cutoff]
    overlap = np.zeros((len(states), 2 * cutoff + 1))
    kinetic = np.zeros(len(states))
    for i, state in enumerate(states):
        orderings = set(permutations(state))
        kinetic[i] = sum((2 * pi * m / length)**2 for m in state)
        for ordering in orderings:
            overlap[i, ordering[2] + cutoff] += 1 / np.sqrt(len(orderings))
    # three equal pair terms, each with plane-wave matrix element 2c/L
    hamiltonian = np.diag(kinetic) + 3 * (2 * c / length) * overlap @ overlap.T
    return eigh(hamiltonian, eigvals_only=True, subset_by_index=[0, 1])


cutoffs = np.array([12, 24, 48])
levels = np.array([plane_wave_levels(int(m)) for m in cutoffs])
inverse = 1 / (cutoffs + 0.5)
extrapolated = [np.polyfit(inverse, levels[:, i], 2)[-1] for i in range(2)]
# the contact cusp makes the cutoff error a slow power series; it is extrapolated
assert abs(extrapolated[0] / E3 - 1) < 1e-3
assert abs(extrapolated[1] / E3_excited - 1) < 1e-3
assert levels[-1, 0] > E3

# ---------- integral equation ----------
nodes, weights = np.polynomial.legendre.leggauss(700)
difference_squared = (nodes[:, None] - nodes[None, :])**2


def density(lam):
    kernel = lam / pi / (lam**2 + difference_squared)
    return np.linalg.solve(np.eye(len(nodes)) - kernel * weights,
                           np.full(len(nodes), 1 / (2 * pi)))


def moments(lam):
    g = density(lam)
    return weights @ g, weights @ (nodes**2 * g)


def solve_gamma(gamma):
    low, high = 0.999 * np.sqrt(gamma) / 2, np.sqrt(gamma) + (gamma + 3) / pi
    lam = brentq(lambda t: t / moments(t)[0] - gamma, low, high,
                 xtol=1e-14, rtol=1e-13)
    G, M = moments(lam)
    return lam, M / G**3


# many-particle rings at density n = 1 against the integral equation
lam2, e2 = solve_gamma(c)
g2 = density(lam2)
center_density = 1 / (2 * pi) + weights @ (lam2 / pi / (lam2**2 + nodes**2) * g2)
ring_energy = {}
for count in (40, 80):
    roots = bethe_roots(np.arange(count) - (count - 1) / 2, c, float(count))
    ring_energy[count] = np.mean(roots**2)
ring_density = 1 / (80 * (roots[40] - roots[39]))
size_ratio = (e2 - ring_energy[40]) / (e2 - ring_energy[80])
assert abs(size_ratio - 4) < 0.05
assert abs(ring_energy[80] / e2 - 1) < 1e-3
assert abs(ring_density / center_density - 1) < 1e-3

# ---------- weak-coupling bounds and identities ----------
lam_w = 0.02
g = density(lam_w)
G, M = weights @ g, weights @ (nodes**2 * g)
s = np.sqrt(1 - nodes**2)
z = nodes + 1j * lam_w
w = np.sqrt(z - 1) * np.sqrt(z + 1)
edge_term = weights @ (g * (w.imag - s))
curvature_term = weights @ (g * (s**3 + (w**3).imag))
identity_one = lam_w * G - edge_term
identity_two = 3 * lam_w * (G / 2 - M) + lam_w**3 * G + curvature_term
# tolerance covers Gauss quadrature of square-root endpoints
assert abs(identity_one - 1 / 4) < 1e-6
assert abs(identity_two - 3 / 16) < 1e-6
epsilon = (2 * lam_w)**(2 / 3)
eta = lam_w * (1 + epsilon) / (2 * epsilon**1.5)
lower = s / (2 * pi * lam_w)
upper = np.sqrt(1 + epsilon - nodes**2) / (2 * pi * lam_w * (1 - eta))
assert np.all(g >= lower) and np.all(g <= upper)
# the limit has corrections of order lam times logarithms, a few percent here
assert abs(curvature_term / lam_w * (-2 * pi) - 1) < 0.05

# ---------- equation of state and both limits ----------
gammas = [0.001, 0.01, 0.1, 1.0, 2.0, 10.0, 100.0, 1000.0]
table = []
for gamma in gammas:
    lam, e = solve_gamma(gamma)
    weak = gamma - 4 * gamma**1.5 / (3 * pi)
    strong = pi**2 / 3 * (1 - 4 / gamma)
    table.append((gamma, lam, e, weak, strong))
    if gamma <= 0.1:
        assert abs(e - weak) < 0.1 * gamma**2
    if gamma >= 100:
        scaled = gamma**2 * (e - strong) / (pi**2 / 3)
        assert abs(scaled - 12) < 20 / gamma
        assert abs(lam * pi - gamma - 2) < 20 / gamma
        excluded = pi**2 / 3 / (1 + 2 / gamma)**2
        assert abs(e / excluded - 1) < 40 / gamma**3

# ---------- output ----------
print("Units: hbar = 2m = 1, mean density n = 1; e, gamma, lambda dimensionless")
print(f"Three bosons: c = {c:.1f} (1/length), L = {length:.1f} (length)")
print("ground-state k_j (1/length):", " ".join(f"{q:.6f}" for q in k3))
print("excited-state k_j (1/length):", " ".join(f"{q:.6f}" for q in k3_excited))
print(f"Bethe energies (1/length^2): {E3:.6f} {E3_excited:.6f}")
for m, pair in zip(cutoffs, levels):
    print(f"plane waves, cutoff {m} (1/length^2): {pair[0]:.6f} {pair[1]:.6f}")
print(f"extrapolated (1/length^2): {extrapolated[0]:.6f} {extrapolated[1]:.6f}")
print(f"largest contact-condition error (1/length): {max(contact_errors):.1e}")
print(f"periodicity error, relative: {period_error:.1e}")
print(f"E/N for N = 3, gamma = 2 (units n^2): {E3/3:.6f}")
for count in (40, 80):
    print(f"E/N for N = {count}, gamma = 2 (units n^2): {ring_energy[count]:.6f}")
print(f"e(2) from integral equation: {e2:.6f}")
print(f"ratio of finite-size errors, N = 40 to 80: {size_ratio:.4f}")
print(f"Q at gamma = 2 (units n): {c/lam2:.6f}")
print(f"largest k_j for N = 80 (units n): {roots[-1]:.6f}")
print(f"central density rho(0), integral equation: {center_density:.6f}")
print(f"central density from N = 80 roots: {ring_density:.6f}")
print(f"Weak-coupling check at lambda = {lam_w:.2f}: G = {G:.6f}, M = {M:.6f}")
print(f"edge term int g(b-s): {edge_term:.6f}")
print(f"lambda*G - edge term (exact 1/4): {identity_one:.8f}")
print(f"s^3 identity, left side (exact 3/16): {identity_two:.8f}")
print(f"int gR / lambda: {curvature_term/lam_w:.6f}; limit -1/(2 pi): {-1/(2*pi):.6f}")
print(f"G/2 - M - 1/(16 lambda): {G/2-M-1/(16*lam_w):.6f}; limit 1/(6 pi): {1/(6*pi):.6f}")
print(f"bound parameters: epsilon = {epsilon:.4f}, eta = {eta:.4f}")
print("gamma | lambda | e | weak-coupling limit | strong-coupling limit")
for gamma, lam, e, weak, strong in table:
    print(f"{gamma:g} | {lam:.6f} | {e:.8f} | {weak:.8f} | {strong:.6f}")
for gamma, lam, e, weak, strong in table:
    if gamma <= 1:
        print(f"gamma = {gamma:g}: (e - weak)/gamma^2 = {(e-weak)/gamma**2:.5f}, "
              f"relative error of weak limit = {weak/e-1:.2e}")
    if gamma >= 10:
        print(f"gamma = {gamma:g}: gamma^2 (e-strong)/(pi^2/3) = "
              f"{gamma**2*(e-strong)/(pi**2/3):.4f}, "
              f"relative error of strong limit = {strong/e-1:.2e}")
        print(f"gamma = {gamma:g}: lengthened-ring formula e = "
              f"{pi**2/3/(1+2/gamma)**2:.8f}")
print(f"pi^2/3 = {pi**2/3:.6f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Units: hbar = 2m = 1, mean density n = 1; e, gamma, lambda dimensionless
Three bosons: c = 2.0 (1/length), L = 3.0 (length)
ground-state k_j (1/length): -1.167254 -0.000000 1.167254
excited-state k_j (1/length): -2.746737 -0.000000 2.746737
Bethe energies (1/length^2): 2.724963 15.089133
plane waves, cutoff 12 (1/length^2): 2.771866 15.213162
plane waves, cutoff 24 (1/length^2): 2.748652 15.151102
plane waves, cutoff 48 (1/length^2): 2.736868 15.120115
extrapolated (1/length^2): 2.724966 15.089187
largest contact-condition error (1/length): 4.9e-11
periodicity error, relative: 2.3e-14
E/N for N = 3, gamma = 2 (units n^2): 0.908321
E/N for N = 40, gamma = 2 (units n^2): 1.049506
E/N for N = 80, gamma = 2 (units n^2): 1.050118
e(2) from integral equation: 1.050321
ratio of finite-size errors, N = 40 to 80: 3.9997
Q at gamma = 2 (units n): 1.808126
largest k_j for N = 80 (units n): 1.783429
central density rho(0), integral equation: 0.289476
central density from N = 80 roots: 0.289477
Weak-coupling check at lambda = 0.02: G = 13.050996, M = 3.350313
edge term int g(b-s): 0.011020
lambda*G - edge term (exact 1/4): 0.25000000
s^3 identity, left side (exact 3/16): 0.18750000
int gR / lambda: -0.155776; limit -1/(2 pi): -0.159155
G/2 - M - 1/(16 lambda): 0.050185; limit 1/(6 pi): 0.053052
bound parameters: epsilon = 0.1170, eta = 0.2792
gamma | lambda | e | weak-coupling limit | strong-coupling limit
0.001 | 0.016098 | 0.00098664 | 0.00098658 | -13156.182667
0.01 | 0.052467 | 0.00958211 | 0.00957559 | -1312.657385
0.1 | 0.179575 | 0.08722714 | 0.08657888 | -128.304857
1 | 0.698384 | 0.63915129 | 0.57558682 | -9.869604
2 | 1.106118 | 1.05032146 | 0.79957825 | -3.289868
10 | 3.793115 | 2.31078038 | -3.42112323 | 1.973921
100 | 32.467206 | 3.16218121 | -324.41318158 | 3.158273
1000 | 318.946502 | 3.27674810 | -12421.12322786 | 3.276709
gamma = 0.001: (e - weak)/gamma^2 = 0.06529, relative error of weak limit = -6.62e-05
gamma = 0.01: (e - weak)/gamma^2 = 0.06519, relative error of weak limit = -6.80e-04
gamma = 0.1: (e - weak)/gamma^2 = 0.06483, relative error of weak limit = -7.43e-03
gamma = 1: (e - weak)/gamma^2 = 0.06356, relative error of weak limit = -9.95e-02
gamma = 10: gamma^2 (e-strong)/(pi^2/3) = 10.2393, relative error of strong limit = -1.46e-01
gamma = 10: lengthened-ring formula e = 2.28463065
gamma = 100: gamma^2 (e-strong)/(pi^2/3) = 11.8783, relative error of strong limit = -1.24e-03
gamma = 100: lengthened-ring formula e = 3.16211854
gamma = 1000: gamma^2 (e-strong)/(pi^2/3) = 11.9889, relative error of strong limit = -1.20e-05
gamma = 1000: lengthened-ring formula e = 3.27674803
pi^2/3 = 3.289868
ALL CHECKS PASSED
```
